# Competitive Langmuir–Hinshelwood film growth as one reactant pressure is raised, part 1

(Sections cited here and not found follow in the second part.)

## 1. The rate law and its dependence on pressure

A film grows on a heated surface from two gases, A and B. Both must first adsorb, and a molecule of A then reacts with a molecule of B on a neighbouring site to add one formula unit to the film. The partner pressure $p_B$ and the temperature $T$ are held fixed while $p_A$ is changed. The problem is to find how the growth rate responds.

The model rests on these assumptions.

- The surface has $N_s$ equivalent sites per unit area, each with $z$ nearest neighbours. A site is empty, holds one A or holds one B. Both species use the same sites.
- A molecule that strikes an empty site adsorbs with probability $s_i$, where $i$ is A or B. A molecule that strikes an occupied site returns to the gas.
- Adsorbed molecules do not interact, except that an adjacent A–B pair reacts with rate constant $k_{\rm pair}$. The reaction is irreversible, its by-products leave at once, and both sites become empty.
- Reaction is slow compared with desorption. Part (a) makes this condition precise.

The fractions of sites that are empty, covered by A and covered by B are $\theta_0$, $\theta_A$ and $\theta_B$. The turnover rate $r$ is the number of formula units formed per site and per second.

### (a) Adsorption balance

*Find the relation between $\theta_i$, $\theta_0$ and $p_i$ from the rates of arrival and desorption. State when the reaction may be left out of this balance.*

**Solution.** The number of molecules that strike unit area per second comes first. Let the gas have number density $n$ and molecular mass $m$. The velocity component $v$ towards the surface has the Maxwell distribution, so the flux is

$$J=n\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv .$$

Since $\int_0^\infty v\,e^{-mv^2/2k_BT}dv=k_BT/m$, this gives

$$J=n\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}=n\sqrt{\frac{k_BT}{2\pi m}} .$$

With the ideal-gas law, $n=p/k_BT$, the flux becomes $J=p/\sqrt{2\pi mk_BT}$. One site occupies the area $1/N_s$, so it is struck $h_ip_i$ times per second, with

$$h_i=\frac{1}{N_s\sqrt{2\pi m_ik_BT}} .$$

An adsorbed molecule leaves at the rate $d_i=\nu\,e^{-E_i/k_BT}$, where $E_i$ is its desorption energy and $\nu$ the desorption prefactor. Each reaction event removes one A and one B, so both coverages obey

$$\frac{d\theta_i}{dt}=s_ih_ip_i\theta_0-d_i\theta_i-r .$$

In the steady state the left side vanishes. If $r$ is much smaller than $d_i\theta_i$, what remains is $s_ih_ip_i\theta_0=d_i\theta_i$, or

$$\theta_i=K_ip_i\theta_0,\qquad K_i=\frac{s_ih_i}{d_i}. \tag{1}$$

The adsorption constant $K_i$ has the unit of an inverse pressure. It depends on temperature but not on pressure.

The condition for dropping $r$ can be estimated in mean field, where $r=k\theta_A\theta_B$ and $k=zk_{\rm pair}$; part (c) justifies this form. Then $r\ll d_A\theta_A$ means $k\theta_B\ll d_A$, and $r\ll d_B\theta_B$ means $k\theta_A\ll d_B$. Because no coverage exceeds one, both hold whenever

$$k\ll d_A\quad\text{and}\quad k\ll d_B . \tag{2}$$

Neither inequality contains a pressure. The approximation therefore does not break down merely because $p_A$ becomes large, which matters for the limit studied below.

### (b) Coverages

*Express the three coverages through the pressures.*

**Solution.** It is convenient to use the dimensionless pressures

$$a=K_Ap_A,\qquad b=K_Bp_B .$$

Equation (1) then reads $\theta_A=a\theta_0$ and $\theta_B=b\theta_0$. Every site is in one of the three states, so

$$1=\theta_0+\theta_A+\theta_B=\theta_0(1+a+b).$$

Dividing by the bracket gives

$$\theta_0=\frac{1}{1+a+b},\qquad \theta_A=\frac{a}{1+a+b},\qquad \theta_B=\frac{b}{1+a+b}. \tag{3}$$

The competition is in the shared denominator. When $p_A$ rises at fixed $p_B$, $\theta_A$ increases, while $\theta_0$ and $\theta_B$ fall by the same factor. The arrival rate of B from the gas has not changed, but fewer of its collisions find an empty site. No A molecule has to push a B molecule off the surface. B desorbs at its usual rate and is replaced less often.

### (c) Counting reactive pairs

*Show how often an A has a B beside it, and obtain the turnover rate.*

**Solution.** The coverages alone do not fix the number of A–B pairs, since the two species might be clustered or might avoid each other. The probability of a whole configuration is needed. Consider a finite lattice with $n_0$ empty sites, $n_A$ sites with A and $n_B$ sites with B, and try the product form

$$P=\theta_0^{\,n_0}\,\theta_A^{\,n_A}\,\theta_B^{\,n_B}. \tag{4}$$

Take two configurations that differ at one site, which is empty in the first and holds A in the second. All other factors in $P$ are common to both. The flow from first to second is proportional to $\theta_0\,s_Ah_Ap_A$ and the reverse flow to $\theta_A\,d_A$. By (1) these are equal. The same holds for B. Each adsorption step is thus balanced by its own reverse, and (4) is stationary when reaction is neglected. It is also the unique stationary distribution, because any configuration can be turned into any other by emptying sites and filling them again.

The product form means that different sites are statistically independent. For a chosen pair of neighbouring sites, the probability of A on the first and B on the second is $\theta_A\theta_B$. The opposite order has the same probability, so the pair is reactive with probability $2\theta_A\theta_B$. A lattice of $N$ sites has $Nz/2$ neighbour pairs, because counting $z$ neighbours for every site counts each pair twice. The mean number of reactive pairs per site is

$$\frac1N\,\frac{Nz}{2}\,2\theta_A\theta_B=z\,\theta_A\theta_B .$$

Each reacts at the rate $k_{\rm pair}$. With $k=zk_{\rm pair}$ and the coverages (3),

$$r=k\,\theta_A\theta_B=\frac{k\,a\,b}{(1+a+b)^2}. \tag{5}$$

This is the competitive Langmuir–Hinshelwood rate. The square in the denominator appears because the reaction needs two sites, each of which is subject to the same competition. Within the stated model, (5) is the leading term for slow reaction. A faster reaction removes neighbouring A and B together and so disturbs both the coverages and the independence of sites.

The counting was tested by summing over all $3^9$ configurations of a periodic $3\times3$ square lattice. For $a=0.05,\,1,\,7,\,300$, each combined with $b=0.1,\,0.7235,\,5$, the sum agreed with (5) to better than one part in $10^9$ of the rate.

### (d) Response to the pressure of A

*At fixed $p_B>0$, determine where the rate rises and where it falls, its greatest value and its limit at high $p_A$.*

**Solution.** The logarithm of (5) is

$$\ln r=\ln k+\ln a+\ln b-2\ln(1+a+b).$$

Since $a$ is proportional to $p_A$ at fixed temperature, $d\ln p_A=d\ln a$. The local reaction order in A is therefore

$$\frac{\partial\ln r}{\partial\ln p_A}=a\,\frac{\partial\ln r}{\partial a}=1-\frac{2a}{1+a+b}=1-2\theta_A . \tag{6}$$

The two contributions can be separated. From (3), $\partial\ln\theta_A/\partial\ln a=1-\theta_A$, which is the relative gain in A. Likewise $\partial\ln\theta_B/\partial\ln a=-\theta_A$, which is the relative loss of B. Their sum is (6). At low coverage of A the gain is larger; once A holds more than half of the sites the loss is larger.

To locate the change of sign in terms of pressure, put (6) over a common denominator:

$$1-\frac{2a}{1+a+b}=\frac{1+b-a}{1+a+b}.$$

Multiplication by $r/a=kb/(1+a+b)^2$ gives the ordinary derivative,

$$\frac{\partial r}{\partial a}=\frac{k\,b\,(1+b-a)}{(1+a+b)^3}. \tag{7}$$

The denominator and the factor $kb$ are positive. The rate thus rises for $a<1+b$ and falls for every $a>1+b$. There is one maximum, at

$$a^*=1+b,\qquad p_A^*=\frac{1+K_Bp_B}{K_A}. \tag{8}$$

At this point $1+a^*+b=2(1+b)$, so (5) gives

$$r_{\max}=\frac{k(1+b)b}{4(1+b)^2}=\frac{k\,b}{4(1+b)} . \tag{9}$$

The coverage of A is then $1/2$. The other half of the surface is shared between B and empty sites, so the best surface is not in general an equal mixture of A and B. It approaches one as $b\to\infty$, where $r_{\max}\to k/4$.

For the high-pressure limit, take $a$ out of the bracket in (5):

$$r=\frac{k\,b}{a}\left(1+\frac{1+b}{a}\right)^{-2}. \tag{10}$$

The last factor is less than one, so $r<kb/a$ for every positive $a$. Given any small target rate $r_t>0$, a pressure with $a>kb/r_t$ brings the rate below it. The rate therefore tends to zero as $p_A\to\infty$. In coverages, $\theta_A\to1$ and $\theta_B\to b/a$: an A molecule is available nearly everywhere, but hardly any B remains to react with it.

The fixed partner pressure is essential. If both pressures are raised in the fixed ratio $a/b=c$, then (5) becomes

$$r=\frac{k\,c\,b^2}{[1+(1+c)b]^2}=k\,c\left[\frac{b}{1+(1+c)b}\right]^2 .$$

The derivative of the fraction in brackets with respect to $b$ is $1/[1+(1+c)b]^2$, which is positive. The rate then rises steadily towards $kc/(1+c)^2$ and is not suppressed.

### (e) How far beyond the maximum growth is lost

*Find the pressure at which the rate has fallen to a fraction $f$ of its maximum, with $0<f<1$.*

**Solution.** Measure the pressure from its optimum by $u=a/(1+b)=p_A/p_A^*$. Then $a=u(1+b)$ and $1+a+b=(1+b)(1+u)$. Substitution in (5) and use of (9) give

$$r=\frac{k\,b}{1+b}\,\frac{u}{(1+u)^2}=r_{\max}\,\frac{4u}{(1+u)^2}. \tag{11}$$

The partner pressure sets the position and height of the curve, but not its shape on a logarithmic pressure axis. Replacing $u$ by $1/u$ leaves (11) unchanged, so the curve is symmetric about its maximum on that axis.

Setting $r=fr_{\max}$ yields $f(1+u)^2=4u$. Expanding and collecting powers,

$$fu^2-(4-2f)u+f=0 .$$

The discriminant is $(4-2f)^2-4f^2=16(1-f)$. Of the two roots, whose product is one, the larger belongs to the high-pressure side:

$$u_f=\frac{2-f+2\sqrt{1-f}}{f}. \tag{12}$$

For $f=0.5$ this is $u_f=5.83$, and for $f=0.1$ it is $u_f=37.97$. Suppression is gradual: the pressure must be almost six times its optimum before half the rate is lost.

## 2. A growing oxide film and the limits of the result

The second half uses the following from the first. The dimensionless pressures are $a=K_Ap_A$ and $b=K_Bp_B$, with $K_i=s_ih_i/d_i$. Here $h_ip_i$ is the number of hits per site and second, $s_i$ the sticking probability on an empty site, and $d_i=\nu e^{-E_i/k_BT}$ the desorption rate. The coverages are $\theta_0=1/(1+a+b)$, $\theta_A=a\theta_0$ and $\theta_B=b\theta_0$. For slow reaction the turnover rate per site is $r=k\theta_A\theta_B$. At fixed $b$ it has its maximum $r_{\max}=kb/[4(1+b)]$ at $a^*=1+b$ and falls as $kb/a$ at high pressure.

### (f) Optimum for a magnesium oxide film

*MgO is deposited from water (A) and a volatile magnesium precursor (B) at 500 K, with the precursor at 1.00 mTorr. Find the best water pressure and the growth rate there.*

The inputs are illustrative values chosen for a low-pressure thermal chemical vapour deposition example, not measured constants of one precursor. The masses are 18 u and 170 u, the desorption energies $E_A=0.95$ eV and $E_B=1.00$ eV, and $\nu=10^{13}\ \mathrm{s^{-1}}$. Both sticking probabilities are 1, $k=20\ \mathrm{s^{-1}}$ and $N_s=2.0\ \mathrm{nm^{-2}}$. The net reaction, with X a ligand, is

$$\mathrm{MgX_2+H_2O\rightarrow MgO+2HX}.$$

**Solution.** The formulas for $h_i$ and $d_i$ give $h_A=1.851\times10^6$ and $h_B=6.024\times10^5\ \mathrm{s^{-1}\,Torr^{-1}}$, with $d_A=2657$ and $d_B=832.6\ \mathrm{s^{-1}}$. Hence

$$K_A=\frac{1.851\times10^6}{2657}\ \mathrm{Torr^{-1}}=697\ \mathrm{Torr^{-1}},$$

$$K_B=\frac{6.024\times10^5}{832.6}\ \mathrm{Torr^{-1}}=723.5\ \mathrm{Torr^{-1}} .$$

The heavier precursor strikes less often but stays longer, and the two effects nearly cancel. At $1.00\times10^{-3}$ Torr, $b=0.7235$. The optimum is $a^*=1.7235$, or

$$p_A^*=\frac{1.7235}{696.7}\ \mathrm{Torr}=2.47\ \mathrm{mTorr}\quad(0.330\ \mathrm{Pa}).$$

The greatest turnover rate is

$$r_{\max}=\frac{20\times0.7235}{4\times1.7235}\ \mathrm{s^{-1}}=2.10\ \mathrm{s^{-1}} .$$

To convert this to thickness, note that the cubic cell of rock-salt MgO contains four formula units. With a lattice parameter of 0.421 nm, one unit occupies $V_f=(0.421\ \mathrm{nm})^3/4$. One turnover on every site adds $N_sV_f=0.0373$ nm, if the film is dense. The growth rate $G=rN_sV_f$ is therefore

$$G_{\max}=2.10\times0.0373\times60\ \mathrm{nm/min}=4.70\ \mathrm{nm/min}.$$

Competition for shared sites gives a growth rate that passes through one maximum as $p_A$ rises at fixed $p_B$, and for the MgO example this lies at 2.47 mTorr of water with 4.70 nm/min. It remains to follow the growth rate into excess water, to examine other adsorption and reaction schemes, and to estimate the effects of the remaining approximations.

Numbers in the example were calculated in double precision.
